Elastic Energy of a Screw Dislocation in a Growing Film

**First half: the strain field and its energy**

**1. A step that growth does not remove**

A crystal film often grows by the advance of steps. Atoms land on a flat terrace, wander to the edge of an unfinished layer and attach there. The edge moves forward until the layer is complete, and the step is then gone.

A screw dislocation that reaches the surface changes this. Around such a line the atomic planes are joined into a continuous ramp, like the floors of a spiral car park. A walk once around the line on the surface leads up by one turn of the ramp. A step must therefore start at the point where the line emerges. As atoms attach to it, the step winds into a spiral, and a low hill, the spiral hillock, can grow around the point.

The ramp strains the crystal to a large distance from the line. How much elastic energy does this strain store per unit length? For a line on the axis of a tube of isotropic, linearly elastic material that cannot twist, the answer will be

E/L = (G b²/4π) ln(R/r₀).

Here G is the shear modulus, b is the height gained in one turn, and r₀ and R are the inner and outer radii of the tube. The energy of the material inside r₀, the core, is not included.

**2. Geometry and conventions**

Let the line lie along the z axis, with polar coordinates r and θ in the perpendicular plane. The material fills r₀ < r < R. Its curved walls at r₀ and R are free of force. The tube is long, and we consider a length L of it far from its ends, where nothing depends on z. The ends are held so that the tube does not twist; section 8 shows what changes when they are released.

The displacement of a material point is measured from its place in the perfect crystal. We look for a displacement along z alone, of the form u(x,y). This is called antiplane strain.

A counterclockwise circuit around the line, seen from positive z, raises u by b:

∮ du = b.  (1)

The length b is the magnitude of the Burgers vector, which here is parallel to the line. We take b > 0. The opposite handedness reverses the sign of u and leaves the energy unchanged.

Because of (1), u cannot be single-valued. We let it jump by b across a half-plane that starts at the line. After a slip by a lattice vector the crystal fits together again, so the strain and the stress are continuous across this half-plane.

**3. The displacement**

The two shear strains are the slopes of u,

γ_xz = ∂u/∂x,  γ_yz = ∂u/∂y.

These are engineering shear strains: each is the full change of a right angle. In an isotropic linear material the stresses are

σ_xz = G ∂u/∂x,  σ_yz = G ∂u/∂y.

All other strains and stresses vanish. The balance of forces along z requires

∂σ_xz/∂x + ∂σ_yz/∂y = 0.

Inserting the stresses and dividing by G gives Laplace's equation,

∂²u/∂x² + ∂²u/∂y² = 0.  (2)

The force balances along x and y contain only ∂σ_xz/∂z and ∂σ_yz/∂z, which are zero because nothing depends on z.

A ramp that rises uniformly with angle satisfies (1):

u = b θ/(2π).  (3)

To see that it satisfies (2), use the derivatives of the polar angle,

∂θ/∂x = −y/r²,  ∂θ/∂y = x/r²,

where r² = x² + y². Differentiating again gives

∂²θ/∂x² = 2xy/r⁴,  ∂²θ/∂y² = −2xy/r⁴.

Their sum is zero. The walls are also free of force. The force on a wall with radial normal is set by σ_rz = G ∂u/∂r, and u does not depend on r.

Could another antiplane field meet the same conditions? Let w be the difference of two solutions. The jumps b cancel, so w is single-valued. It obeys (2), and its normal derivative ∂w/∂n vanishes on both walls. The divergence theorem applied to w∇w gives

∫ |∇w|² dA = ∮ w (∂w/∂n) ds − ∫ w ∇²w dA = 0.

An integral of a square vanishes only if the square does, so ∇w = 0. The two solutions differ by a rigid shift, which stores no energy.

**4. Strain and stress**

From (3),

γ_xz = −b y/(2πr²),  γ_yz = b x/(2πr²).

This pair of components forms a vector perpendicular to the radius. Its length is (b/2πr²)√(x² + y²) = b/(2πr). In polar components,

γ_θz = b/(2πr),  σ_θz = G b/(2πr).  (4)

The strain has a simple picture. Cut a thin cylindrical shell of radius r along its length and unroll it. A horizontal line around the shell has become a ramp that rises by b over the distance 2πr. Its slope is the shear strain. A larger shell spreads the same rise over a longer path, so the strain falls as 1/r.

The stress also acts on the flat ends of the tube. At radius r it pushes along θ with lever arm r, so an end carries the torque

M = ∫ r σ_θz dA = ∫ r (G b/2πr) 2πr dr = G b (R² − r₀²)/2,  (5)

with the integral taken from r₀ to R. The supports at the ends must supply this torque. That is why the condition against twist belongs to the result.

**5. The energy integral**

Suppose the shear strain in a small volume is raised slowly from zero to γ. At an intermediate value γ′ the stress is Gγ′. The work per volume is

w = ∫ Gγ′ dγ′ = G γ²/2,

with γ′ running from 0 to γ. This work is stored as elastic energy. With (4),

w = (G/2) b²/(4π²r²) = G b²/(8π²r²).  (6)

A ring of radius r and width dr has the area 2πr dr. The energy per length is therefore

E/L = ∫ [G b²/(8π²r²)] 2πr dr = (G b²/4π) ∫ dr/r.

The factor 2π from the ring turns 8π² into 4π, and one power of r cancels. Integration from r₀ to R gives

E/L = (G b²/4π) ln(R/r₀).  (7)

The units agree: G is a force per area, so G b² is a force, which is the same as an energy per length.

For a thin shell, R = r₀ + δ with δ much smaller than r₀, the logarithm is close to δ/r₀. Equation (7) then gives G b² δ/(4πr₀). This equals the energy density at r₀ times the shell area 2πr₀δ, as it should.

**6. The same energy as work on a cut**

The dislocation can also be made by force. Start with an unstrained tube and cut it along the half-plane θ = 0, from r₀ to R. Slide one face of the cut along z relative to the other until the offset is b, and join the faces again.

When the offset has reached sb, with s between 0 and 1, the stress on the cut is s G b/(2πr), because the problem is linear. A further slip b ds does the work

dW/L = ∫ s [G b/(2πr)] b ds dr.

The integral of s ds from 0 to 1 is 1/2. Therefore

W/L = (1/2) ∫ [G b²/(2πr)] dr = (G b²/4π) ln(R/r₀).

The held ends do no work, since the displacement is along z and the end stress acts along θ. The walls are free of force. All the work comes from the cut, and it equals the stored energy (7). The factor 1/2 expresses that the stress grows along with the slip.

**7. What the logarithm means**

The energy density falls as 1/r², while the area of a ring with fixed ratio of outer to inner radius grows as r². The two cancel. Every doubling of the radius adds the same energy, (G b²/4π) ln 2, whether it is the step from 1 to 2 nm or from 100 to 200 nm.

It follows that the line has no energy per length of its own in an infinite linear medium. As R grows without limit the energy diverges, though slowly. As r₀ goes to zero it diverges too, and there the cause is the model: the strain b/(2πr) becomes large, and the material ceases to be linear or even continuous.

In a crystal with many dislocations, neighbours can supply the outer limit. Consider two parallel screws of opposite sign, at x = 0 and x = d, in a large body. Make them by one cut between them. On the cut both stresses point the same way,

σ = (G b/2π) [1/x + 1/(d − x)].

With cores of radius r₀ much smaller than d, the work for the pair is

W/L = (b/2) ∫ σ dx,

taken from r₀ to d − r₀. Each of the two terms integrates to ln[(d − r₀)/r₀], which is close to ln(d/r₀). Hence

W/L ≈ (G b²/2π) ln(d/r₀).

This is (G b²/4π) ln(d/r₀) for each line. The distance to a partner of opposite sign has taken the place of R.

Two lines of equal sign do not screen each other. Far outside the pair the strain is that of a single line with Burgers vector 2b, and the energy density there is four times that of one line. The choice of R thus contains an assumption about the arrangement of the neighbours.

The logarithm can also be seen without assuming the ramp (3). Replace the solid by a square array of straight atomic rows parallel to z, with spacing a. Each row may slide along z. If two neighbouring rows are offset by Δ, the strain between them is Δ/a. Give each bond between neighbours the energy per length GΔ²/2, which is the density G(Δ/a)²/2 times the cell area a². Now impose a jump b on the bonds that cross a half-line from the centre to the edge, leave the outer edges free, and let the rows slide to the minimum of the energy. This requires the solution of a set of linear equations, which was done numerically.

In an array of 120 by 120 rows, the offset between neighbours at 10.5 spacings from the centre is 0.01520 b. Equation (4) gives 0.01516 b, a difference of about 0.3 percent of the formula's value. When the side of the array is doubled from 40 to 80 rows, the energy grows by 0.6933 in units of G b²/4π. The continuum value is ln 2 = 0.6931.

**Second half: twist, surface, core and a GaN film**

**Symbols and results carried over**

A screw dislocation along z has a Burgers vector of length b. The material has shear modulus G and fills r₀ < r < R. The strain, the energy density and the energy per length without twist are

γ_θz = b/(2πr),
w = G b²/(8π²r²),
E/L = (G b²/4π) ln(R/r₀).

The ends of the tube must carry the torque G b (R² − r₀²)/2. It is useful to name the prefactor K = G b²/(4π).

**8. A rod that is free to twist**

Let a long rod have free sides, and release its ends. The torque is no longer supplied, and the rod responds by twisting. A uniform twist turns the cross-section at height z by the angle αz, so that

u_θ = α r z.

This adds ∂u_θ/∂z = αr to the shear strain:

γ_θz = b/(2πr) + αr.

The twist causes no shear between neighbouring cylindrical shells, because ∂u_θ/∂r − u_θ/r = αz − αz = 0. The sides remain free of force. The energy per length is

E/L = ∫ (G/2) [b/(2πr) + αr]² 2πr dr.

The square has three terms: b²/(4π²r²), αb/π and α²r². Multiplied by πGr and integrated from r₀ to R, they give

E/L = K ln(R/r₀) + (G b α/2)(R² − r₀²) + (πG α²/4)(R⁴ − r₀⁴).

The middle term is the torque times α. The rod settles where the derivative with respect to α vanishes:

(G b/2)(R² − r₀²) + (πGα/2)(R⁴ − r₀⁴) = 0.

Since R⁴ − r₀⁴ = (R² − r₀²)(R² + r₀²),

α = −b/[π(R² + r₀²)].  (8)

At the minimum of a quadratic function, the quadratic term equals minus one half of the linear term. The total change is therefore half the linear term, (G b α/4)(R² − r₀²). With (8) it becomes −K(R² − r₀²)/(R² + r₀²), and

E/L = K [ln(R/r₀) − (R² − r₀²)/(R² + r₀²)].  (9)

This holds far from the ends, where the uniform twist applies. For R much larger than r₀ the released energy is close to K. For R = 8r₀, equation (7) gives 0.1655 G b² and equation (9) gives 0.0883 G b², so nearly half the energy is released.

A thin-walled tube behaves differently again. Write λ = ln(R/r₀). The fraction in (9) is then (e^{2λ} − 1)/(e^{2λ} + 1) = tanh λ. For small λ, λ − tanh λ is close to λ³/3, which is much smaller than λ. A thin tube can lose almost all its strain by twisting, because a nearly uniform strain b/(2πr) is almost cancelled by a nearly uniform αr.

In a wide film on a thick substrate, a column around one dislocation cannot twist in this way without shearing its surroundings. Equation (7) is then the better starting point. A free-standing wire with a screw along its axis calls for (9).

**9. A hexagonal crystal**

Gallium nitride, GaN, is hexagonal and not isotropic. For a line along its sixfold c axis, symmetry nevertheless preserves the derivation.

First, turn the crystal by 180° about z. The strains γ_xz and γ_yz change sign, while ε_xx, ε_yy, ε_zz and γ_xy do not. The elastic energy must stay the same, so it contains no product of a strain from the first group with one from the second. Antiplane shear therefore produces no other stress.

Second, write the antiplane energy density as

w = (p γ_xz² + q γ_yz²)/2,

with x and y chosen along directions that remove the mixed term. Turn a strain of size γ along x by 60°. Its components are γ/2 and (√3/2)γ, so its energy becomes (p/4 + 3q/4)γ²/2. Sixfold symmetry requires this to equal pγ²/2. Hence 3q/4 = 3p/4, and p = q. One modulus remains. It is called c₄₄, and (7) holds with G = c₄₄. Piezoelectric coupling is not part of this elastic model.

**10. The free surface of the film**

The film ends at a surface, where the stress σ_θz must vanish. Let the solid occupy z > 0, so that z is now the depth. We treat the solid as isotropic again. The field added below also shears neighbouring cylindrical shells past each other, and in a hexagonal crystal that shear has a modulus different from c₄₄. For GaN the result is therefore only an estimate. We need an additional displacement whose stress cancels G b/(2πr) at z = 0. Try

u_θ = (b/2π) v,  v = (ρ − z)/r,  ρ = √(r² + z²).

Its strains are (b/2π)∂v/∂z and (b/2π)(∂v/∂r − v/r). The balance of forces along θ is

∂σ_rθ/∂r + 2σ_rθ/r + ∂σ_θz/∂z = 0,

and it becomes

∂²v/∂r² + (1/r)∂v/∂r − v/r² + ∂²v/∂z² = 0.  (10)

The part −z/r of v is linear in z. Its radial terms are −z times 2/r³ − 1/r³ − 1/r³ = 0. For the part ρ/r, use ∂ρ/∂r = r/ρ. The four terms of (10) are, in order,

−r/ρ³ − 1/(rρ) + 2ρ/r³,
1/(rρ) − ρ/r³,
−ρ/r³,
r/ρ³.

They add up to zero. At the surface, ∂v/∂z = (z/ρ − 1)/r = −1/r, which cancels the stress of the line.

The change of the energy density is

(G b²/8π²) [(1/r + ∂v/∂z)² − 1/r² + (∂v/∂r − v/r)²].

Set t = z/r, s = √(1 + t²) and f = s − t. Then v = f, and df/dt = t/s − 1 = −f/s. This gives

∂v/∂z = −f/(sr),  ∂v/∂r − v/r = (f/r)(t/s − 1) = −f²/(sr).

The square bracket equals [−2f/s + (f² + f⁴)/s²]/r². The volume element is 2πr dr dz = 2πr² dr dt. The powers of r cancel, and the integral over r from 0 to R gives a factor R. The hole of radius r₀ is neglected here, as r₀ is much smaller than R. Thus

ΔE = K R ∫ [−2f/s + (f² + f⁴)/s²] dt,

with t from 0 to infinity. Use (f/s) dt = −df, where f falls from 1 to 0. The first term gives −2. For the second, 1/f = s + t, so s = (f + 1/f)/2 = (1 + f²)/(2f). Then (f² + f⁴)/s² dt = −2f² df, whose integral is 2/3. The result is

ΔE = −(4/3) K R.  (11)

This is an energy, not an energy per length: it arises once, where the line meets the surface. It counts the energy stored within r < R in the field of a half-space. For a film much thicker than R, with neighbours around each column, it gives only the order of magnitude, because the neighbours change the field near r = R. For a regular checkerboard of lines with alternating signs, spaced 2R apart, the factor 4/3 is replaced by about 0.84.

**11. An estimate of the core**

Linear elasticity cannot give the core energy. The array of rows in section 7 can give an estimate if its bonds are made periodic. When one row slides by b past its neighbour, the crystal looks the same again. The simplest bond energy per length with this property is

(G b²/4π²) [1 − cos(2πΔ/b)].

For small Δ the cosine is 1 − 2π²Δ²/b², and the energy returns to GΔ²/2.

The equilibrium of 120 by 120 such rows was found numerically by Newton's method. Summing the bonds within 30 spacings of the centre gives

E/L = K [ln(R/a) + 1.29],  R = 30a.

Between 15 and 30 spacings the energy grows by 0.694 K, close to K ln 2. The logarithm of linear elasticity thus survives outside a nonlinear core.

Subtracting K ln(R/r₀) leaves the energy that (7) omits:

E_core/L = K [ln(r₀/a) + 1.29].  (12)

The sum of (7) and (12) does not contain r₀. The inner radius divides the energy between two accounts, and the total does not depend on where the division is made.

**12. A threading screw in a GaN film**

Take rough values for GaN: G = c₄₄ = 100 GPa, and b = 0.52 nm, one lattice period along c. The surface then rises by 0.52 nm in one turn around the line. In GaN this height can be shared by two steps of 0.26 nm, because one period along c contains two double layers of Ga and N that are equivalent apart from a rotation by 60°. Let the film be 5000 nm thick, with 10⁸ screw dislocations per cm², of both signs. This is one per square micrometre, so the mean spacing is about 1000 nm. We take half of it, R = 500 nm, and choose r₀ = b by convention.

The prefactor is

K = (100 × 10⁹ Pa)(0.52 × 10⁻⁹ m)²/(4π) = 13.4 eV/nm.

The logarithm is ln(500/0.52) = 6.87. Hence

E/L = 13.4 × 6.87 ≈ 92 eV/nm, or 1.48 × 10⁻⁸ J/m.

The strain at r₀ is 1/(2π) = 0.16, which is not small, and the stress there would be 16 GPa. At R the strain is only 1.7 × 10⁻⁴. Yet the distant material matters: the region from R/2 to R holds 10 percent of the energy. The region from r₀ to 10r₀ holds 34 percent.

A piece of line of length b stores 48 eV. At a growth temperature of 1300 K, kT is 0.112 eV, smaller by a factor of about 430. In this model thermal fluctuations do not create lines through the film. The dislocations must have another origin, such as the way the film was started and grown.

**13. What was left out, and the real film**

The same numbers give the size of several neglected effects.

- **Core.** With a set to the in-plane lattice constant of GaN, 0.32 nm, (12) gives 13.4 × (0.49 + 1.29) ≈ 24 eV/nm, or 26 percent of the elastic energy. The square array is not the real GaN core, so this shows a scale only. The atomic rows along c in GaN form a honeycomb with neighbours 0.18 nm apart; the same cosine bond on that honeycomb, scaled to the same G, gives about 29 eV/nm. A bond that stays parabolic on the square array gives about 28 eV/nm. The estimate thus shifts by about 20 percent with the geometry and the bond shape assumed.
- **Cut-offs.** A factor of two in R or r₀ shifts the elastic energy by K ln 2 = 9.3 eV/nm, or 10 percent.
- **Surface.** Equation (11), spread over the film thickness, gives a loss of (4/3) × 13.4 × 500/5000 = 1.8 eV/nm, or 2 percent. With the factor 0.84 of the checkerboard it is 1.1 eV/nm. Either way the effect is small. The lower end of the line, at the substrate, is not counted; if that face were free as well, the loss would double.
- **Temperature.** If G is 5 percent lower at the growth temperature, an assumed rough figure, the energy falls by 4.6 eV/nm.
- **Twist.** A free-standing column of radius R would release 13.4 eV/nm, or 15 percent.

The modulus, the Burgers vector and the film thickness are ordinary values for GaN. Dislocation densities vary by orders of magnitude with the substrate and the growth method, but (7) depends on them only through the logarithm. This holds as long as the spacing of the lines stays well below the film thickness. Many threading lines in real films also have an edge component, whose energy is not counted here. Pure edge lines along c produce no antiplane strain and so do not screen a screw. The density that sets R is therefore that of the lines with a screw component, which can be much lower than the total density. Among the effects listed above, the omission of the core is the largest: including the row-model value would raise 92 to about 116 eV/nm with the square array, or about 121 eV/nm with the honeycomb.

The outer radius is a separate assumption. It supposes that neighbours screen the field at about half their spacing, as they do in a regular array of alternating signs. Groups of lines with equal sign would break this assumption, and their energy could not be found by adding up separate lines. Lines at random places break it too, even with equal numbers of both signs: in a body without surfaces, the effective R then grows with the size of the region they fill. In a film, (7) can describe this only while R stays well below the thickness, because the surface relaxation (11) grows in proportion to R. With R = 1000 nm in place of 500 nm, for example, the energy would rise by K ln 2 = 9.3 eV/nm before the surface correction.

Numbers in the example were calculated in double precision.
